# Why Ammonium Fluoride Steadies the Bifluoride in an Oxide Etch Bath: verification in Python

```python
"""Why ammonium fluoride steadies the bifluoride in an oxide etch bath.

Result under test: when SiO2 + 6 HF -> SiF6(2-) + 2 H(+) + 2 H2O consumes
n mol/L of HF, the bifluoride concentration x obeys
    d ln x / dn = -(2 f + c + 6 h) / (3 M),
    M = c f + c x + c h + f x + f h + 4 h x,
with c = [HF], f = [F-], x = [HF2-], h = [H+], all in mol/L (M).
Removal of HF alone gives -(f + 2 h)/M; added strong acid gives (f - c)/M.
The reference side solves the fluoride and charge balances numerically.
Equilibrium constants are rough room-temperature values.
"""
import math
from scipy.optimize import brentq

KA = 7.0e-4      # HF <-> H+ + F-, in M
K2 = 4.0         # HF + F- <-> HF2-, in 1/M
HF0 = 4.0        # formal HF, M
SALT = 10.0      # formal NH4F in the buffered bath, M
TOL = dict(xtol=1e-15, rtol=1e-14)


def equilibrate(hf, salt, etched=0.0, removed=0.0, acid=0.0,
                ka=KA, k2=K2, k3=0.0, kn=0.0):
    """Return c, f, x, h and the ammonia concentration.

    etched: HF consumed by the oxide; removed: HF lost as a neutral molecule;
    acid: added strong acid; k3: HF + HF2- <-> H2F3-; kn: NH4+ acidity.
    """
    fluoride = hf + salt - etched - removed

    def species(h):
        def parts(c):
            f = ka * c / h
            x = k2 * c * f
            return f, x, k3 * c * x

        def fluoride_error(c):
            f, x, t = parts(c)
            return c + f + 2 * x + 3 * t - fluoride

        c = brentq(fluoride_error, 0.0, fluoride, **TOL)
        return (c,) + parts(c)

    def charge(log_h):
        h = math.exp(log_h)
        c, f, x, t = species(h)
        ammonium = salt * h / (h + kn)
        return h + ammonium - f - x - t - etched / 3 - acid

    h = math.exp(brentq(charge, math.log(1e-12), math.log(50.0), **TOL))
    c, f, x, t = species(h)
    return c, f, x, h, salt * kn / (h + kn)


def numeric_slope(kind, hf, salt, base=0.0, step=1e-4, **constants):
    """Central difference of ln[HF2-] in a bath already etched by 'base'."""
    logs = []
    for sign in (1, -1):
        change = {"etched": base}
        change[kind] = change.get(kind, 0.0) + sign * step
        logs.append(math.log(equilibrate(hf, salt, **change, **constants)[2]))
    return (logs[0] - logs[1]) / (2 * step)


def formula_slopes(c, f, x, h):
    m = c * f + c * x + c * h + f * x + f * h + 4 * h * x
    return {"etched": -(2 * f + c + 6 * h) / (3 * m),
            "removed": -(f + 2 * h) / m,
            "acid": (f - c) / m}


# Derived responses against the numerically solved balances
worst = 0.0
for hf, salt, base in [(4, 0, 0), (4, 10, 0), (4, 1, 0), (1, 0, 0),
                       (1, 3, 0), (4, 0, 0.6), (4, 10, 2.0), (8, 2, 1.0)]:
    predicted = formula_slopes(*equilibrate(hf, salt, etched=base)[:4])
    for kind, value in predicted.items():
        found = numeric_slope(kind, hf, salt, base)
        error = abs(found - value) / max(abs(value), 0.01)
        worst = max(worst, error)
        assert error < 1e-5, (hf, salt, base, kind, found, value)

print(f"Ka = {KA:.1e} M, K2 = {K2:.1f} 1/M (rough inputs)")
print(f"formal HF = {HF0:.1f} M, NH4F = 0 or {SALT:.1f} M")
print(f"largest relative error of slope formulas = {worst:.1e}")

baths = {"plain": 0.0, "buffered": SALT}
state, slope = {}, {}
for name, salt in baths.items():
    c, f, x, h, _ = equilibrate(HF0, salt)
    state[name] = (c, f, x, h)
    slope[name] = {k: numeric_slope(k, HF0, salt)
                   for k in ("etched", "removed", "acid")}
    s = slope[name]
    print(f"{name}: [HF] = {c:.4f} M, [F-] = {f:.4f} M")
    print(f"{name}: [HF2-] = {x:.4f} M, [H+] = {h:.3e} M")
    print(f"{name}: -log10([H+]/M) = {-math.log10(h):.2f}")
    print(f"{name}: dln[HF2-]/dn, etching = {s['etched']:.4f} 1/M")
    print(f"{name}: part from HF removal = {s['removed']:.4f} 1/M")
    print(f"{name}: part from released acid = {s['acid'] / 3:+.4f} 1/M")
    print(f"{name}: d[HF2-]/dn, etching = {x * s['etched']:.4f} M per M")

ratio = slope["plain"]["etched"] / slope["buffered"]["etched"]
removal_ratio = slope["plain"]["removed"] / slope["buffered"]["removed"]
assert ratio > 3
assert abs(removal_ratio - 1) < 0.15
assert slope["plain"]["acid"] < 0 < slope["buffered"]["acid"]
print(f"plain/buffered slope ratio, etching = {ratio:.2f}")
print(f"plain/buffered slope ratio, HF removal only = {removal_ratio:.3f}")

# Limiting forms against the numerical slopes; neglected terms are a few percent
c, f, x, h = state["plain"]
plain_limit = -(c + 6 * h) / (6 * h * (c + 2 * h))
buffer_limit = -2 / (3 * HF0)
assert abs(plain_limit / slope["plain"]["etched"] - 1) < 0.05
assert abs(buffer_limit / slope["buffered"]["etched"] - 1) < 0.05
print(f"limiting slope, plain = {plain_limit:.4f} 1/M")
print(f"limiting slope, buffered = {buffer_limit:.4f} 1/M")

for salt in (0.5, 1.0, 2.0, 4.0):
    value = numeric_slope("etched", HF0, salt)
    print(f"slope with {salt:.1f} M NH4F = {value:.4f} 1/M")

# Finite consumption and wafer lots
CONSUMED = 0.6
DIAMETER_CM, DEPTH_NM, WAFERS, BATH_L = 20.0, 1000.0, 25, 20.0
DENSITY, MOLAR_MASS = 2.2, 60.08       # SiO2, g/cm3 (rough) and g/mol
volume_cm3 = math.pi * DIAMETER_CM**2 / 4 * DEPTH_NM * 1e-7
oxide_mol = volume_cm3 * DENSITY / MOLAR_MASS
lot = 6 * oxide_mol * WAFERS / BATH_L
print(f"wafer {DIAMETER_CM * 10:.0f} mm, oxide {DEPTH_NM:.0f} nm, one face")
print(f"lot = {WAFERS} wafers, bath = {BATH_L:.0f} L")
print(f"SiO2: {DENSITY:.1f} g/cm3 (rough), {MOLAR_MASS:.2f} g/mol")
print(f"SiO2 per wafer = {oxide_mol * 1e3:.3f} mmol")
print(f"HF consumed per lot = {lot * 1e3:.2f} mM")
left, lots = {}, {}
for name, salt in baths.items():
    x0 = state[name][2]

    def fraction(n):
        return equilibrate(HF0, salt, etched=n)[2] / x0

    left[name] = fraction(CONSUMED)
    lots[name] = brentq(lambda n: fraction(n) - 0.9, 0.0, 3.0) / lot
    loss = 100 * (1 - fraction(lot))
    print(f"{name}: HF2- left after {CONSUMED} M HF = {100 * left[name]:.1f} %")
    print(f"{name}: HF2- lost in first lot = {loss:.3f} %")
    print(f"{name}: lots to lose 10 % of HF2- = {lots[name]:.1f}")
assert left["buffered"] > left["plain"]
assert lots["buffered"] > 3 * lots["plain"]

# Size of neglected effects
ratios = []
for factor_a in (1 / 3, 1, 3):
    for factor_2 in (1 / 3, 1, 3):
        k = dict(ka=KA * factor_a, k2=K2 * factor_2)
        ratios.append(numeric_slope("etched", HF0, 0.0, **k)
                      / numeric_slope("etched", HF0, SALT, **k))
assert min(ratios) > 2
print(f"ratio, constants x1/3 to x3 = {min(ratios):.2f} to {max(ratios):.2f}")

K3 = 0.5         # trial value for H2F3- formation, 1/M
trimer = [numeric_slope("etched", HF0, s, k3=K3) for s in baths.values()]
assert trimer[0] / trimer[1] > 2
print(f"with H2F3- (K3 = {K3} 1/M): plain slope = {trimer[0]:.4f} 1/M")
print(f"with H2F3-: buffered slope = {trimer[1]:.4f} 1/M")

KN = 5.6e-10     # NH4+ <-> NH3 + H+, rough, M
ammonia = equilibrate(HF0, SALT, kn=KN)[4]
with_ammonia = numeric_slope("etched", HF0, SALT, kn=KN)
shift = abs(with_ammonia / slope["buffered"]["etched"] - 1)
assert shift < 0.01
print(f"ammonia (Ka = {KN:.1e} M): [NH3] = {ammonia:.1e} M")
print(f"ammonia: relative shift of buffered slope = {shift:.1e}")
dilution = 0.018 / 3   # litres of product water per mole of HF
print(f"dilution by product water = {dilution:.4f} 1/M")

WEIGHT = 4.0     # rough rate per HF2- relative to rate per HF
rate_slope = {}
for name, salt in baths.items():
    rates = []
    for n in (1e-4, -1e-4):
        c, f, x, h, _ = equilibrate(HF0, salt, etched=n)
        rates.append(math.log(c + WEIGHT * x))
    rate_slope[name] = (rates[0] - rates[1]) / 2e-4
    c, f, x, h = state[name]
    share = 100 * WEIGHT * x / (c + WEIGHT * x)
    print(f"{name}: HF2- share of rate (weight {WEIGHT:.0f}) = {share:.1f} %")
    print(f"{name}: dln(rate)/dn = {rate_slope[name]:.4f} 1/M")
assert abs(rate_slope["buffered"]) < abs(rate_slope["plain"])

print("OK")
```

It prints:

```
Ka = 7.0e-04 M, K2 = 4.0 1/M (rough inputs)
formal HF = 4.0 M, NH4F = 0 or 10.0 M
largest relative error of slope formulas = 1.2e-07
plain: [HF] = 3.6170 M, [F-] = 0.0128 M
plain: [HF2-] = 0.1851 M, [H+] = 1.979e-01 M
plain: -log10([H+]/M) = 0.70
plain: dln[HF2-]/dn, etching = -1.0170 1/M
plain: part from HF removal = -0.2581 1/M
plain: part from released acid = -0.7589 1/M
plain: d[HF2-]/dn, etching = -0.1883 M per M
buffered: [HF] = 0.1561 M, [F-] = 6.1561 M
buffered: [HF2-] = 3.8439 M, [H+] = 1.775e-05 M
buffered: -log10([H+]/M) = 4.75
buffered: dln[HF2-]/dn, etching = -0.1648 1/M
buffered: part from HF removal = -0.2441 1/M
buffered: part from released acid = +0.0793 1/M
buffered: d[HF2-]/dn, etching = -0.6333 M per M
plain/buffered slope ratio, etching = 6.17
plain/buffered slope ratio, HF removal only = 1.058
limiting slope, plain = -1.0083 1/M
limiting slope, buffered = -0.1667 1/M
slope with 0.5 M NH4F = -0.5637 1/M
slope with 1.0 M NH4F = -0.3310 1/M
slope with 2.0 M NH4F = -0.1823 1/M
slope with 4.0 M NH4F = -0.1405 1/M
wafer 200 mm, oxide 1000 nm, one face
lot = 25 wafers, bath = 20 L
SiO2: 2.2 g/cm3 (rough), 60.08 g/mol
SiO2 per wafer = 1.150 mmol
HF consumed per lot = 8.63 mM
plain: HF2- left after 0.6 M HF = 51.3 %
plain: HF2- lost in first lot = 0.875 %
plain: lots to lose 10 % of HF2- = 11.8
buffered: HF2- left after 0.6 M HF = 90.1 %
buffered: HF2- lost in first lot = 0.142 %
buffered: lots to lose 10 % of HF2- = 70.2
ratio, constants x1/3 to x3 = 3.08 to 14.92
with H2F3- (K3 = 0.5 1/M): plain slope = -0.6803 1/M
with H2F3-: buffered slope = -0.1447 1/M
ammonia (Ka = 5.6e-10 M): [NH3] = 3.2e-04 M
ammonia: relative shift of buffered slope = 2.0e-04
dilution by product water = 0.0060 1/M
plain: HF2- share of rate (weight 4) = 17.0 %
plain: dln(rate)/dn = -0.3134 1/M
buffered: HF2- share of rate (weight 4) = 99.0 %
buffered: dln(rate)/dn = -0.1653 1/M
OK
```
